\section*{The Capacitance Window for Hysteresis-Free Sub-Thermal Swing in Ferroelectric Gate Stacks}

\section{Two ferroelectric thicknesses}

A silicon transistor has 1 nm of SiO$_2$ and a ferroelectric film in its gate stack. At 300 K the thermal limit of the swing is 59.53 mV per decade. In the classical uniform-polarization model below, a 20.5 nm film gives a surface-potential swing of 59.05 mV per decade and no hysteresis. A 24 nm film gives 57.95 mV per decade, but its sweep has a loop 70 mV wide. Why is the gain so small, and why does a modest increase in thickness bring a loop?

\section{Voltage balance and swing}

Take an n-channel device on p-type silicon. The ferroelectric, the oxide and the semiconductor are in series and carry the same charge per area $Q$, counted positive on the gate; the semiconductor holds $-Q$. Polarization is uniform, the response is static, and leakage and traps are absent. The channel is long, the drain bias small, and source and drain supply the inversion electrons. With $V_G$ measured from flat band,
\begin{equation}
V_G=V_F(Q)+\frac{Q}{C_{ox}}+\psi_s(Q), \label{bal}
\end{equation}
where $V_F$ is the ferroelectric voltage and $\psi_s$ the surface potential. Define the differential capacitances
\begin{equation}
\frac1{C_F}=\frac{dV_F}{dQ},\qquad C_s=\frac{dQ}{d\psi_s}>0,\qquad \frac1{C_{MOS}}=\frac1{C_{ox}}+\frac1{C_s}. \label{caps}
\end{equation}
We study charges at which $C_F=-|C_F|<0$.

Let the subthreshold current follow the barrier, $I\propto e^{\psi_s/V_t}$ with $V_t=kT/q$. Then $d\log_{10}I=d\psi_s/(V_t\ln10)$, and
\begin{equation}
S=\frac{dV_G}{d\log_{10}I}=m\,V_t\ln 10,\qquad m=\frac{dV_G}{d\psi_s}. \label{S}
\end{equation}
Differentiating \eqref{bal} with respect to $\psi_s$, and using $dQ=C_s\,d\psi_s$ in its first two terms, gives
\begin{equation}
m=1+C_s\left(\frac1{C_{ox}}-\frac1{|C_F|}\right). \label{m}
\end{equation}
Since $C_s>0$, the swing is below thermal, $m<1$, if and only if $1/|C_F|>1/C_{ox}$, that is, $|C_F|<C_{ox}$. For a small added charge, the ferroelectric must return more voltage than the oxide drops.

\section{Stability and the window}

At fixed gate voltage the source does work $V_GQ$, so the energy to be minimized per area is
\begin{equation}
G(Q)=\int_0^Q V_F\,dQ'+\frac{Q^2}{2C_{ox}}+\int_0^Q\psi_s\,dQ'-V_GQ. \label{G}
\end{equation}
Setting $G'=0$ recovers \eqref{bal}. The second derivative is
\begin{equation}
G''=\frac1{C_{ox}}+\frac1{C_s}-\frac1{|C_F|}=\frac1{C_{MOS}}-\frac1{|C_F|}. \label{stab}
\end{equation}
A state with $G''>0$ is a local minimum, which requires $|C_F|>C_{MOS}$. With the swing condition this gives
\begin{equation}
C_{MOS}<|C_F|<C_{ox}. \label{win}
\end{equation}
Multiplying \eqref{stab} by $C_s$ reproduces \eqref{m}, so $m=C_sG''$ and the window is the same statement as $0<m<1$. At the upper edge the swing is thermal. At the lower edge $m=0$: the swing would vanish just where stability is lost.

This condition is local, whereas hysteresis concerns the whole sweep. On the curve of stationary states, $dV_G/dQ=G''$. If $G''>0$ throughout, $V_G(Q)$ rises monotonically, each voltage has one state, and the static sweep has no loop. If $G''<0$ on an interval, the curve has a maximum where the interval begins. A sweep raised past this fold finds no neighbouring minimum and must jump. If the curve rises again at larger charge, the return sweep jumps at the lower fold, and a loop results. A hysteresis-free sub-thermal device thus needs
\begin{equation}
|C_F(Q)|>C_{MOS}(Q)\ \text{wherever } C_F<0,\qquad |C_F|<C_{ox}\ \text{in weak inversion}. \label{global}
\end{equation}

The relative width of \eqref{win} follows from $C_{MOS}=C_{ox}C_s/(C_{ox}+C_s)$:
\begin{equation}
\frac{C_{ox}-C_{MOS}}{C_{ox}}=1-\frac{C_s}{C_{ox}+C_s}=\frac{C_{ox}}{C_{ox}+C_s}. \label{width}
\end{equation}
It tends to zero as $C_s\to\infty$ but stays positive at finite $C_s$.

\section{The semiconductor capacitance}

Let $x$ run into the silicon, $u=\psi/V_t$, and $r=(n_i/N_A)^2$. With Boltzmann statistics the hole density is $N_Ae^{-u}$ and the electron density $rN_Ae^{u}$. The fixed charge cancels both at $u=0$, so Poisson's equation is
\begin{equation}
\frac{d^2\psi}{dx^2}=\frac{qN_A}{\epsilon_s}\left[1-e^{-u}+r(e^u-1)\right]. \label{poi}
\end{equation}
Multiply by $d\psi/dx$ and integrate from the neutral bulk, where $\psi$ and its slope vanish. The left side becomes $\tfrac12(d\psi/dx)^2$. Gauss's law at the surface, $Q=\epsilon_s|d\psi/dx|$, then gives
\begin{equation}
Q^2=A^2F(u_s),\quad F=e^{-u}+u-1+r(e^u-u-1),\quad A^2=2\epsilon_sqN_AV_t. \label{Q}
\end{equation}
Differentiating, $2Q\,dQ=A^2F'\,d\psi_s/V_t$, so
\begin{equation}
C_s=\frac{A^2F'(u_s)}{2V_tQ},\qquad F'=1-e^{-u}+r(e^u-1). \label{Cs}
\end{equation}
In depletion $F'\simeq1$ and $C_s\simeq\epsilon_sqN_A/Q$, which falls as the depletion layer widens. The window therefore first widens. Once electrons matter, put $w=re^{u}$, so that $F'\simeq1+w$ and $F\simeq u-1+w$. Eliminating $w$ gives $F'=F-(u-2)$, hence
\begin{equation}
C_s\simeq\frac{Q^2-A^2(u_s-2)}{2V_tQ}\;\longrightarrow\;\frac{Q}{2V_t}\quad\text{(strong inversion)}. \label{inv}
\end{equation}

The example has $N_A=10^{18}$ cm$^{-3}$, a round $n_i=10^{10}$ cm$^{-3}$ and $C_{ox}=3.453$ $\mu$F/cm$^2$. The weak-inversion point is $\psi_s=0.714$ V, where $Q=0.478$ $\mu$C/cm$^2$ and $C_s=0.347$ $\mu$F/cm$^2$. There the window runs from 0.316 to 3.453 $\mu$F/cm$^2$, a relative width of 0.909. It is widest, 0.914, at the minimum of $C_s$ near 0.846 V. With $10^{13}$ inversion electrons per cm$^2$, $Q=2.157$ $\mu$C/cm$^2$ and $C_s=38.6$ $\mu$F/cm$^2$. The window then runs from 3.169 to 3.453 $\mu$F/cm$^2$, and its relative width is $3.453/(3.453+38.55)=0.082$. This on state lies outside the Boltzmann regime: the surface electron density is $5\times10^{20}$ cm$^{-3}$, far above the effective density of states of about $2.7\times10^{19}$ cm$^{-3}$. Fermi--Dirac statistics alone, without confinement, lower $C_s$ at this charge to about 17 $\mu$F/cm$^2$ and raise the limiting thickness found below from 21.7 to about 23.9 nm, so the strong-inversion numbers of the classical example illustrate the mechanism only.

\section{What the whole sweep allows}

\subsection{Linear negative capacitor}

Suppose first that $C_F$ is constant. Let $C_w$ be the weak-inversion value of $C_s$ and $C_{\max}$ its largest value in the sweep. Stability at $C_{\max}$ requires $1/|C_F|-1/C_{ox}<1/C_{\max}$. Inserting this in \eqref{m} gives
\begin{equation}
m_w>1-\frac{C_w}{C_{\max}}. \label{lin}
\end{equation}
For a sweep ending at the on state above, $m_w>1-0.347/38.6=0.991$, so the swing must exceed about 59.0 mV per decade. If the sweep were extended without limit, $1/C_s\to0$ and $G''\to1/C_{ox}-1/|C_F|$. This is negative for any sub-thermal choice, so within Boltzmann statistics a strictly linear element must eventually run away.

\subsection{Landau ferroelectric}

A ferroelectric of thickness $t_F$ escapes this runaway because its negative capacitance is limited to small charge. Treating $Q$ as its displacement, take
\begin{equation}
V_F=-a\,t_F\,Q\left(1-\frac{Q^2}{P_r^2}\right),\qquad \frac1{|C_F|}=a\,t_F\left(1-\frac{3Q^2}{P_r^2}\right). \label{lan}
\end{equation}
The voltage vanishes at the remanent polarization $P_r$. The field magnitude peaks where $Q^2=P_r^2/3$, with value $a(P_r/\sqrt3)(2/3)$. Equating this to the coercive field $E_c$ of uniform switching gives
\begin{equation}
a=\frac{3\sqrt3}{2}\frac{E_c}{P_r}. \label{a}
\end{equation}
For $E_c=1$ MV/cm $=0.1$ V/nm and $P_r=17$ $\mu$C/cm$^2$, $a=0.01528$ cm$^2$/$\mu$F per nm. In weak inversion $|C_F|$ equals $C_{ox}$ at $t_F=18.99$ nm; sub-thermal $m$ needs a thicker film.

The upper limit on thickness comes from \eqref{stab} and \eqref{lan}. For all $Q$ in the sweep,
\begin{equation}
a\,t_F-\frac1{C_{ox}}<\frac1{C_s(Q)}+\frac{3a\,t_FQ^2}{P_r^2}. \label{bound}
\end{equation}
The left side is the spare inverse capacitance, the excess of the ferroelectric over the oxide at zero charge. On the right the first term falls with $Q$ in inversion and the second rises. With $1/C_s\simeq2V_t/Q$ from \eqref{inv}, the minimum satisfies
\begin{equation}
-\frac{2V_t}{Q_*^2}+\frac{6a\,t_FQ_*}{P_r^2}=0\quad\Rightarrow\quad Q_*^3=\frac{V_tP_r^2}{3a\,t_F}. \label{qs}
\end{equation}
The second term of \eqref{bound} is then $V_t/Q_*$, half the first, and their sum is
\begin{equation}
\left(a\,t_F-\frac1{C_{ox}}\right)_{\max}\simeq\frac{3V_t}{Q_*}. \label{spare}
\end{equation}

Minimizing with the full $C_s$ gives a largest thickness of 21.69 nm, binding at $Q=2.12$ $\mu$C/cm$^2$, and a spare of 0.0419 cm$^2$/$\mu$F. At this thickness, with $V_t=0.02585$ V, \eqref{qs} gives $Q_*=1.96$ $\mu$C/cm$^2$ and \eqref{spare} gives 0.0396 cm$^2$/$\mu$F, 6\% below the full result. The sign of the difference follows from \eqref{inv}: the depletion charge lowers $C_s$ below $Q/2V_t$ and so raises the right side of \eqref{bound}.

These numbers are for sweeps starting at flat band. In accumulation $e^{-u}$ dominates, and \eqref{Q} and \eqref{Cs} give $|F'|\simeq F+|u|$, so $C_s$ slightly exceeds $|Q|/2V_t$. A sweep reaching far into accumulation therefore has a slightly tighter limit than \eqref{spare}.

\subsection{Reading the swings}

Equation \eqref{m} now gives the size of the gain. For the 20.5 nm film, $|C_F|=3.199$ $\mu$F/cm$^2$ in weak inversion, and
\begin{equation}
m=1+0.3472\left(\frac1{3.453}-\frac1{3.199}\right)=0.992. \label{ex}
\end{equation}
In the on state its inverse capacitance is $0.01528\times20.5\,(1-3\times2.157^2/17^2)=0.298$ cm$^2$/$\mu$F, so $|C_F|=3.35$ $\mu$F/cm$^2$, still inside the narrow window. For 24 nm the same expression gives 2.87 $\mu$F/cm$^2$, below $C_{MOS}=3.169$, so that state is unstable. Both films satisfy \eqref{win} in weak inversion; strong inversion separates them.

At the limiting 21.69 nm, $m=0.986$ and the swing is 58.68 mV per decade. The gain is small because it is the product of a small depletion capacitance and a spare set by the large inversion capacitance. Without the ferroelectric, and with the same oxide and surface potential, $m=1+0.3472/3.453=1.101$ and the swing is 65.5 mV per decade. Most of the improvement therefore comes from cancelling the oxide drop. A 15 nm film, with $|C_F|>C_{ox}$, already reaches 60.79 mV per decade.

For 24 nm, $G''=0$ at two charges, with fold voltages 0.989 and 0.919 V. As a separate test, the local minimum of \eqref{G} was followed in 1 mV steps from 0 to 1.4 V and back. It jumped at 0.989 V on the way up and 0.918 V on the way down, in agreement with the folds to about one step. After the upward jump $Q=6.1$ $\mu$C/cm$^2$, which puts 17.8 MV/cm across the oxide. Thick SiO$_2$ films break down roughly near 10 MV/cm. A film of 1 nm can briefly stand more, but this field is far outside normal operation, so the loop should be read as a property of the model and not as a usable device characteristic.

\section{Surface potential and current}

Equation \eqref{S} assumed that current follows the surface electron density. Diffusion current at fixed mobility follows the sheet density, and the electron layer becomes thinner as the surface field rises. Changing variable from depth to potential, and using $|d\psi/dx|\propto\sqrt F$,
\begin{equation}
Q_n=q\int n\,dx\ \propto\int^{u_s}\frac{e^v}{\sqrt{F(v)}}\,dv. \label{sheet}
\end{equation}
In weak inversion $F\simeq v-1$. The exponential concentrates the integral near its upper limit, so to leading order $Q_n\propto e^{u_s}/\sqrt{u_s-1}$ and
\begin{equation}
\frac{d\ln Q_n}{du_s}\simeq1-\frac1{2(u_s-1)}. \label{thin}
\end{equation}
Here $u_s=27.6$ and the estimate is 0.981; quadrature of \eqref{sheet} gives 0.9804. The swing is divided by this factor. It becomes 60.23 mV per decade at 20.5 nm and 59.85 at the limiting 21.69 nm. Since $m$ falls with thickness, no hysteresis-free thickness in this classical example has a sheet-charge swing below 59.53 mV per decade at the chosen bias. The 24 nm film does, with 59.10, but it has the loop. The window \eqref{win} is thus a criterion for control of the barrier; in weak inversion, a sub-thermal current requires $m$ to be smaller than \eqref{thin} as well. Strong inversion is different: there $dV_G/d\ln Q_n\simeq Q_nG''$, which vanishes at the binding charge of the limiting film, so the slope does fall below thermal. For the limiting film the sheet-charge swing crosses below thermal at about $2\times10^{10}$ electrons per cm$^2$, just before the threshold at which the surface electron density reaches $N_A$, where it is 59.3 mV per decade, and it stays below up to about $1.6\times10^{13}$. For the 20.5 nm film the sub-thermal range runs from about $7\times10^{11}$ to $9\times10^{12}$. The large gain therefore lies above threshold; deeper in weak inversion the swing stays above thermal.

\section{Quantized inversion layer}

Confinement, together with Fermi filling of the subband, lowers the inversion capacitance and so relaxes the limit. To estimate this, put all electrons in one subband with trial function $\propto z\,e^{-bz/2}$, whose mean depth is $\bar z=3/b$. Let $N_d$ and $N$ be the depletion and inversion densities per area, and $m_z$ the mass normal to the surface. The kinetic energy is $\hbar^2b^2/8m_z$ and the depletion field contributes $3q^2N_d/\epsilon_sb$. The other electrons contribute $(q^2N/\epsilon_s)\langle\min(z,z')\rangle=33q^2N/16\epsilon_sb$. The level is
\begin{equation}
E_0=\frac{\hbar^2b^2}{8m_z}+\frac{q^2}{\epsilon_sb}\left(3N_d+\frac{33}{16}N\right). \label{E0}
\end{equation}
The total energy per electron counts the mutual repulsion half, with $33/32$ in place of $33/16$. Setting its derivative in $b$ to zero gives
\begin{equation}
b^3=\frac{12m_zq^2}{\hbar^2\epsilon_s}\left(N_d+\frac{11}{32}N\right). \label{b}
\end{equation}
Filling a two-dimensional band with density of states $D$ gives $N=DkT\ln(1+e^{(E_{Fn}-E_0)/kT})$, where $E_{Fn}$ is the electron Fermi level above the surface band edge. Solving for it, with $N_d$ held at its threshold value,
\begin{equation}
\psi_s=\text{const}+V_t\ln\!\left(e^{N/DkT}-1\right)+\frac{E_0}{q},\qquad \frac1{C_s}\simeq\frac1q\frac{d\psi_s}{dN}. \label{qc}
\end{equation}

With $m_z=0.916$ and two valleys of mass 0.19 (electron masses), $C_s$ at $10^{13}$ cm$^{-2}$ falls from 38.6 to 8.6 $\mu$F/cm$^2$. The relative window width rises from 0.08 to 0.29, the largest thickness to 27.9 nm, and the surface-potential swing there falls to 56.7 mV per decade. The 24 nm film now lies below the limit and has no loop in a sweep from flat band: its loop in the classical example came from overestimating the inversion capacitance. The mechanism is unchanged, but the thickness at which a loop appears depends strongly on how the inversion layer is described.

Confinement also takes gain away, because the level rises with the surface field. In weak inversion $N\simeq0$, and minimizing over $b$ makes the potential energy twice the kinetic energy, so $E_0=\tfrac32qQ\bar z/\epsilon_s$. By \eqref{b}, $\bar z\propto Q^{-1/3}$, hence $E_0\propto Q^{2/3}$ and
\begin{equation}
\frac1q\frac{dE_0}{d\psi_s}=\frac{C_s}{q}\,\frac{2E_0}{3Q}=\frac{C_s\bar z}{\epsilon_s}. \label{shift}
\end{equation}
This equals 0.0535 here. The subband density follows $\psi_s-E_0/q$, so the swing becomes $56.7/(1-0.0535)=59.9$ mV per decade. In this estimate too, the hysteresis-free current swing at the chosen weak-inversion bias does not go below thermal. These digits belong to the one-subband estimate. With the higher subbands and the four other valleys filled self-consistently, $C_s$ at $10^{13}$ cm$^{-2}$ moves to about 9.0 $\mu$F/cm$^2$, the largest thickness to about 27.7 nm, the shift to about 0.062 and the swing to about 60.6 mV per decade, further above thermal.

\section{Comparison with real gate stacks}

The chosen $P_r$ and $E_c$ are rough values typical of hafnium zirconium oxide films. Such films can be ferroelectric at 10 nm, so the 19 to 22 nm found here is thick by comparison. These thicknesses are tied to the choice of $E_c$: measured coercive fields usually reflect switching through domains, whereas \eqref{a} needs the field of uniform switching, which is generally larger. Since $a\propto E_c$, doubling $E_c$ at fixed $P_r$ would halve the thickness at which $|C_F|=C_{ox}$, to about 9.5 nm. If the Landau law describes the polarization alone and a background permittivity of about 20 acts in parallel, the thickness at which $|C_F|=C_{ox}$ drops from about 19 to about 14 nm. Temperature matters too. Without the background term, and with $a\propto T_0-T$ and a rough $T_0=700$ K, the matching thickness rises from about 19 nm to about 22 nm at 358 K, where the thermal swing is 71 mV per decade. With $P_r$ held fixed, the 20.5 nm film has then left the sub-thermal side. In the on state the oxide field is 6.25 MV/cm. A tunnelling estimate with a 3.1 eV barrier, a mass of 0.5 electron masses and attempt rate $E_0/h$ gives an inversion electron a lifetime of about 1.6 ns against crossing the oxide alone; only the order of magnitude counts, since a mass between 0.4 and 0.6 gives about 0.5 to 5 ns. A floating metal layer between ferroelectric and oxide could therefore not hold its charge in a slow sweep. Without that layer this lifetime does not measure leakage through the whole stack, because the ferroelectric is a further barrier. Electrons may still cross the oxide into traps on its far side, which the model leaves out.

The most serious assumption is uniform polarization. With such a metal layer, a lateral pattern of zero mean costs no oxide or semiconductor energy. For gradient energy density $\tfrac12g|\nabla P|^2$, its curvature at small $P$ is $gk^2-a$. If $L$ is the longer side of the gate, be it length or width, the longest such pattern has $k=\pi/L$, so the uniform state near $P=0$ is stable only if
\begin{equation}
L<\pi\sqrt{g/a}. \label{dom}
\end{equation}
A rough $g=10^{-9}$ m$^3$/F gives 2.5 nm. In larger gates with a metal layer, domains form and the $C_F$ used here no longer describes the film, so the calculated swings do not apply. Without the metal layer, domain fields reach the oxide and \eqref{dom} does not apply; that case is not evaluated here. As a design rule for the surface-potential swing, \eqref{global} holds for a film shown to remain uniform in a stack with negligible leakage and trapping, with capacitances taken at the temperature of use. The main values of the Boltzmann and one-subband models are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
temperature: 300 K
acceptor density: 1e+18 cm^-3
intrinsic density (round): 1e+10 cm^-3
SiO2 thickness: 1 nm
remanent polarization (rough): 17 uC/cm2
coercive field (rough): 1 MV/cm
Landau slope a: 0.01528 cm2/uF per nm
thermal swing: 59.53 mV/dec
C_ox: 3.453 uF/cm2
weak inv.: psi 0.7143 V, Q 0.4781 uC/cm2
weak inv.: C_s 0.3472, C_MOS 0.3155 uF/cm2
weak inv. relative window width: 0.9086
C_s minimum: psi 0.8460 V, Q 0.5219 uC/cm2
C_s minimum: C_s 0.3232, C_MOS 0.2955 uF/cm2
C_s minimum relative window width: 0.9144
on state: psi 1.1131 V, Q 2.1568 uC/cm2
on state: C_s 38.55, C_MOS 3.169 uF/cm2
on state relative window width: 0.0822
on-state electron density: 1e+13 cm^-2
thickness where |C_F| = C_ox, weak inv.: 18.99 nm
largest hysteresis-free thickness: 21.69 nm
charge where that limit binds: 2.118 uC/cm2
spare inverse capacitance, numeric: 0.04193 cm2/uF
spare inverse capacitance, estimate: 0.0396 cm2/uF
t_F 15.00 nm: |C_F| 4.3726 uF/cm2, m 1.0211
   swing: psi 60.79, sheet 62.00 mV/dec
t_F 20.50 nm: |C_F| 3.1994 uF/cm2, m 0.9920
   swing: psi 59.05, sheet 60.23 mV/dec
t_F 24.00 nm: |C_F| 2.7329 uF/cm2, m 0.9735
   swing: psi 57.95, sheet 59.10 mV/dec
t_F 21.69 nm: |C_F| 3.0236 uF/cm2, m 0.9857
   swing: psi 58.68, sheet 59.85 mV/dec
sheet-charge slope factor: 0.9804
24 nm folds: up 0.9886 V, down 0.9188 V
24 nm sweep jumps: up 0.989 V, down 0.918 V
24 nm loop width: 69.9 mV
24 nm charge after upward jump: 6.14 uC/cm2
oxide field after that jump: 17.8 MV/cm
oxide field in on state: 6.25 MV/cm
one-subband C_s in on state: 8.59 uF/cm2
one-subband window width, on state: 0.287
one-subband largest thickness: 27.9 nm
one-subband binding charge: 2.04 uC/cm2
swing there, surface potential: 56.7 mV/dec
level shift per surface potential: 0.0535
swing there, with level shift: 59.9 mV/dec
tunnelling lifetime in on state: 1.6 ns
matching thickness, background eps 20: 13.8 nm
matching thickness at 358 K (Curie 700 K): 22.2 nm
thermal swing at 358 K: 71 mV/dec
gradient coefficient (rough): 1e-09 m^3/F
longest single-domain gate over metal: 2.5 nm
\end{verbatim}
